# Scissor operator and defect level: limits and scaling

## Problem

A host crystal has Hamiltonian $H_0$ and complementary projectors $P_v$ and $P_c$ on its valence and conduction states, with $P_v+P_c=1$. A defect adds a potential of strength $V$ on one normalised site orbital $|0\rangle$. A scissor operator opens the gap by $\Delta$:

$$H(\Delta)=H_0+\Delta P_c+V|0\rangle\langle 0| .$$

$V$, $P_c$ and $|0\rangle$ do not depend on $\Delta$. Energies are measured from the valence edge. In the model host both bands are flat: valence states lie at 0, conduction states at $g=E_g+\Delta>0$, with $E_g=$ 1 eV. The site orbital has conduction weight $p=\langle 0|P_c|0\rangle$, where $0<p<1$, and valence weight $1-p$.

The numerical parts use assumed strengths of plus and minus 2 eV, an assumed weight $p=$ 0.2 unless another is stated, and an assumed scissor shift $\Delta=$ 0.5 eV.

1. Show that the level follows the gap by its conduction weight, and express that weight by Green functions. [5 marks]
2. Reduce the flat-band model to dimensionless variables and solve it. [5 marks]
3. Locate the crossover. [4 marks]
4. Derive the limits of weak and strong potential, with leading corrections. [6 marks]
5. Derive the limits of small and large $p$. [4 marks]
6. Treat small and large $\Delta$, and the alignment of the level. [6 marks]

## Solution 1: the slope is a weight

Let $\psi$ be the normalised state of an isolated level $E$ in the gap. Differentiate $E=\langle\psi|H|\psi\rangle$. The terms from $d\psi/d\Delta$ add up to $E\,d\langle\psi|\psi\rangle/d\Delta=0$, so

$$\frac{dE}{d\Delta}=\langle\psi|P_c|\psi\rangle\equiv w_c .$$

For the Green-function form, define

$$G_v(z)=\langle0|P_v(z-H_0)^{-1}|0\rangle,\qquad G_c(z)=\langle0|P_c(z-H_0)^{-1}|0\rangle .$$

The eigenvalue equation gives

$$\psi=V\langle0|\psi\rangle\,(E-H_0-\Delta P_c)^{-1}|0\rangle .$$

Since $E$ lies in the gap, $\langle0|\psi\rangle$ cannot vanish, because $\psi$ would then vanish too. Projection on $|0\rangle$ yields

$$1=V\,[G_v(E)+G_c(E-\Delta)] .$$

Differentiation at fixed $V$ gives $G_v'E'+G_c'(E'-1)=0$, where $E'=dE/d\Delta$. Hence

$$w_c=\frac{G_c'(E-\Delta)}{G_v'(E)+G_c'(E-\Delta)} .$$

Each derivative is minus the squared norm of a projected resolvent acting on $|0\rangle$. Both are negative when the site orbital has weight in both bands, so $0<w_c<1$.

The distance from the level to the conduction edge is $g-E$, and it grows at the rate $1-w_c$.

## Solution 2: dimensional analysis and closed form

The flat-band model contains two energies, $g$ and $V$, and one pure number, $p$. Therefore

$$E=V\,e(x,p),\qquad x=\frac gV,\qquad w_c=\frac{\partial E}{\partial g}=\frac{\partial e}{\partial x}.$$

The weight depends on $x$ and $p$ alone. A common rescaling of gap and potential leaves it unchanged. The sign of $x$ is the sign of $V$.

The bound-state condition reads

$$1=\frac{1-p}{e}+\frac{p}{e-x}
\quad\Longrightarrow\quad
Q(e)=e^2-(1+x)e+(1-p)x=0 .$$

At the band edges $Q(0)=(1-p)x$ and $Q(x)=-px$. These have opposite signs, so one root lies in the gap. For $x>0$, $Q(x)<0$ places $x$ between the two roots. For $x<0$, $Q(0)<0$ places $0$ between them. In both cases the gap level is the lower root in $e$. With $r=1-2p$,

$$e=\tfrac12\,(1+x-S),\qquad S=\sqrt{1-2rx+x^2},$$

$$w_c=\frac12\left(1-\frac{x-r}{S}\right).$$

One formula thus covers repulsive and attractive potentials.

Differentiating once more, with $1-r^2=4p(1-p)$,

$$\frac{\partial w_c}{\partial x}=-\frac{2p(1-p)}{S^3}<0 .$$

As $x$ runs from $-\infty$ to $+\infty$, $w_c$ falls from 1 to 0. At $x=0$ it equals $1-p$. This gives a sharper bound for each sign:

$$V>0:\;0<w_c<1-p,\qquad V<0:\;1-p<w_c<1 .$$

## Solution 3: the crossover

Complete the square, $S^2=(x-r)^2+\sigma^2$ with $\sigma=2\sqrt{p(1-p)}$. Then

$$w_c=\frac12\left(1-\frac{t}{\sqrt{1+t^2}}\right),\qquad t=\frac{x-r}{\sigma}.$$

All gaps, strengths and weights fall on this one curve. Its expansions are

$$w_c=\tfrac12-\tfrac12t+\tfrac14t^3+\dots\quad(|t|\ll1),$$

$$w_c=\frac1{4t^2}-\frac3{16t^4}+\dots\quad(t\gg1).$$

For $t\to-\infty$ the second series gives $1-w_c$.

The centre $w_c=\tfrac12$ lies at $x=r$, that is, at $g=rV$. This requires $V>0$ for $p<\tfrac12$ and $V<0$ for $p>\tfrac12$. For $p=\tfrac12$ the centre is at $x=0$, the limit of infinite strength.

Take $|t|=1$ as the border of the crossover. There $w_c=\tfrac12(1\mp1/\sqrt2)$, or 0.146 and 0.854.

**Numbers.** For $p=$ 0.2 and the gap $E_g$, the centre lies at $V=$ 1.67 eV. The borders lie at $x=$ 1.40 and $x=$ −0.200, which correspond to $V=$ 0.714 eV and $V=$ −5.00 eV. The borders have opposite signs, so the crossover interval in $x$ contains the strong-potential point $x=0$.

## Solution 4: weak and strong potential

**Weak repulsion, $V\to0^+$, or a large gap at fixed $V>0$.** Here $x\to+\infty$ and

$$S=x-r+\frac{2p(1-p)}{x}+O(x^{-2}).$$

The level is

$$E=(1-p)V-\frac{p(1-p)V^2}{g}+O(V^3/g^2).$$

For the weight, integrate $2p(1-p)/S^3$ from $x$ to infinity, using $S^{-3}=x^{-3}(1+3r/x+\dots)$:

$$w_c=p(1-p)\left(\frac Vg\right)^2\left[1+\frac{2rV}{g}+\dots\right].$$

The level stays near the valence edge, and its slope vanishes as the square of $V/g$.

**Weak attraction, $V\to0^-$, or a large gap at fixed $V<0$.** Now $S$ has the opposite sign of the series above, and

$$E=g+pV+\frac{p(1-p)V^2}{g}+\dots,$$

$$1-w_c=p(1-p)\left(\frac Vg\right)^2\left[1+\frac{2rV}{g}+\dots\right].$$

The level follows the conduction edge.

**Strong potential, $|V|\to\infty$, or a small gap at fixed $V$.** Here $x\to0$ and $S^{-3}=1+3rx+\dots$. Integrating from $w_c(0)=1-p$ gives

$$w_c=(1-p)-2p(1-p)\frac gV-3p(1-p)r\left(\frac gV\right)^2+\dots$$

A further integration, with $e(0)=0$, gives

$$E=(1-p)g-p(1-p)\frac{g^2}{V}+\dots$$

The limiting conduction weight of the level is the *valence* weight of the site orbital. To see why, use $n=|\langle0|\psi\rangle|^2=\partial E/\partial V$. Since $E$ is homogeneous of degree one in $g$ and $V$, Euler's theorem gives $E=gw_c+Vn$, hence

$$n=e-xw_c=\frac12\left(1+\frac{rx-1}{S}\right)=p(1-p)x^2+\dots$$

The strong potential expels the state from the site. In the plane spanned by $P_v|0\rangle$ and $P_c|0\rangle$, the state orthogonal to $|0\rangle$ has the two band weights interchanged.

**Numbers.** The table uses $p=$ 0.2, the gap $E_g$ and two further assumed strengths. The series column keeps the terms written above.

| $V$ (eV) | regime | $w_c$, closed form | $w_c$, series |
|---|---|---|---|
| 0.1 | weak | 0.001801 | 0.001792 |
| 10 | strong | 0.7650 | 0.7651 |

## Solution 5: small and large conduction weight

**Small $p$ at fixed $x\ne1$.** Write $S^2=(x-1)^2+4px$ and expand in $p$. For $x>1$,

$$w_c=\frac{p}{(x-1)^2}-\frac{p^2x(x+2)}{(x-1)^4}+\dots$$

For $x<1$, including negative $x$, the square root reduces to $1-x$ instead of $x-1$. The same right-hand side then gives $1-w_c$.

The limits 0 and 1 meet at $x=1$, where $V=g$. At $p=0$ a valence state pushed up to energy $V$ crosses the conduction band there. A nonzero $p$ mixes the two states. The crossover has its centre at $x=1-2p$ and half-width $\sigma\simeq2\sqrt p$. At $x=1$ itself,

$$w_c=\tfrac12(1-\sqrt p).$$

The correction is of order $\sqrt p$ there, whereas it is of order $p$ away from the crossing. The order of the limits $p\to0$ and $x\to1$ therefore matters.

**Large $p$.** The closed form obeys

$$w_c(-x,1-p)=1-w_c(x,p).$$

Thus, for $1-p\to0$, the crossing lies at $x=-1$, an attractive potential with $|V|=g$. To leading order

$$w_c=\frac{1-p}{(x+1)^2}\;(x>-1),\qquad 1-w_c=\frac{1-p}{(x+1)^2}\;(x<-1).$$

**Numbers.** The other weights in the table are assumed as well. The gap is $E_g$, and the signs refer to strengths of plus and minus 2 eV.

| $p$ | $\sigma$ | $E_+$ (eV) | $w_{c,+}$ | $1-p$ | $w_{c,-}$ | $E_-$ (eV) |
|---|---|---|---|---|---|---|
| 0.02 | 0.280 | 0.961 | 0.927 | 0.980 | 0.991 | 0.987 |
| 0.2 | 0.800 | 0.694 | 0.562 | 0.800 | 0.904 | 0.860 |
| 0.5 | 1.00 | 0.382 | 0.276 | 0.500 | 0.724 | 0.618 |
| 0.8 | 0.800 | 0.140 | 0.0956 | 0.200 | 0.438 | 0.306 |

In every row $1-p$ separates the two weights, as the bounds of Solution 2 require.

## Solution 6: finite scissor shift and alignment

**Small $\Delta$.** Let $w_0$ and $S_0$ be evaluated at $x_0=E_g/V$. Since $d^2E/d\Delta^2=V^{-1}\partial w_c/\partial x$,

$$E(\Delta)-E(0)=w_0\Delta-\frac{p(1-p)}{VS_0^3}\Delta^2+O(\Delta^3).$$

The level is concave in $\Delta$ for $V>0$ and convex for $V<0$. For $\Delta>0$ the initial slope therefore overestimates the shift of the repulsive level and underestimates that of the attractive one.

The linear and quadratic terms have equal magnitude at

$$\Delta_q=\frac{|V|S_0^3w_0}{p(1-p)} .$$

Its limits follow from Solution 4:

- weak repulsion: $\Delta_q\to E_g$;
- weak attraction: $\Delta_q\to E_g^3/[p(1-p)V^2]$;
- strong potential of either sign: $\Delta_q\to|V|/p$.

**Large $\Delta$.** The repulsive level saturates at $(1-p)V$ above the valence edge. The attractive level settles at $p|V|$ below the conduction edge. When $rV>0$, the centre of the crossover is at $\Delta=rV-E_g$.

**Numbers for $p=$ 0.2.** With the positive strength, the shift $\Delta=$ 0.5 eV moves the level from 0.694 eV to 0.936 eV, that is, by 0.242 eV. The initial slope predicts 0.281 eV, and the quadratic term brings this to 0.243 eV. The weight falls from 0.562 to 0.408, passing $\tfrac12$ at $\Delta=$ 0.200 eV. The scale of nonlinearity is $\Delta_q=$ 3.68 eV.

With the negative strength the level moves by 0.459 eV, while the initial slope predicts 0.452 eV.

**Alignment.** Suppose the valence states move down by $\Delta_v$ and the conduction states move up by $\Delta_c$, both on a fixed energy scale. Because $P_v+P_c=1$,

$$-\Delta_vP_v+\Delta_cP_c=-\Delta_v+(\Delta_v+\Delta_c)P_c .$$

With $\Delta=\Delta_v+\Delta_c$, the level on the fixed scale is $E(\Delta)-\Delta_v$. It keeps its initial position if

$$\Delta_v=E(\Delta)-E(0),$$

which for small $\Delta$ becomes $\Delta_v/\Delta=w_0$. A level with conduction weight $w_0$ is thus stationary, to first order, when the valence edge takes the fraction $w_0$ of the gap opening.

For the positive strength and $\Delta=$ 0.5 eV, the condition is $\Delta_v=$ 0.242 eV, a fraction 0.485 of the opening. This fraction is the average of $w_c$ over the interval from 0 to $\Delta$.